# How Much Water Can a Clear Night Sky Freeze?: verification in Python

```python
"""
Result under test: water at 0 C that loses a steady net flux q (W/m2) for a
time t, with no other heat exchange, freezes at most m = q t / L per area.
For q = 60 W/m2 and t = 10 h this is about 6.5 mm of liquid water.

Symbols: L latent heat of freezing, s ice thickness, k_ice conductivity,
c_ice specific heat, theta = (0 C minus local ice temperature).
Independent road: the heat equation in a growing ice layer is solved with the
local heat balance at the moving front; the global budget is not imposed.
All material data are rough typical values. Units are SI unless named.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq

# Inputs
q_net = 60.0
duration = 10 * const.hour
T0 = const.zero_Celsius
L = 334e3
rho_water, rho_ice = 1000.0, 917.0
k_ice, c_ice, c_water = 2.2, 2100.0, 4200.0
emissivity = 0.96
tray_depth = 0.010
h_air, T_air = 5.0, T0 + 2.0
L_vap, L_sub = 2.50e6, 2.834e6
R_vapour, cp_air, e_triple = 461.5, 1005.0, 611.7
foam_k, foam_thickness, ground_excess = 0.035, 0.050, 5.0
start_excess = 5.0
sigma = const.Stefan_Boltzmann


def freeze(net_flux, base_flux=0.0, cells=20):
    """Ice thickness, surface cooling, net heat removed and cold stored.

    The last two are expressed as equivalent ice thickness (m).
    The coordinate xi runs from 0 (surface) to 1 (freezing front).
    """
    d = 1.0 / cells
    xi = np.linspace(0.0, 1.0, cells + 1)
    alpha = k_ice / (rho_ice * c_ice)
    s_start = 1e-5
    q_start = net_flux(T0)
    t_start = s_start * rho_ice * L / (q_start - base_flux)

    def rates(t, y):
        theta = np.append(y[:cells], 0.0)
        s = y[cells]
        q = net_flux(T0 - theta[0])
        front_gradient = (4 * theta[-2] - theta[-3]) / (2 * d * s)
        speed = (k_ice * front_gradient - base_flux) / (rho_ice * L)
        ghost = theta[1] + 2 * d * s * q / k_ice
        full = np.concatenate(([ghost], theta))
        curvature = (full[:-2] - 2 * full[1:-1] + full[2:]) / d**2
        slope = (full[2:] - full[:-2]) / (2 * d)
        dtheta = alpha * curvature / s**2 + xi[:-1] * speed / s * slope
        removed = (q - base_flux) / (rho_ice * L)
        return np.concatenate((dtheta, [speed, removed]))

    theta_start = q_start * s_start * (1 - xi[:-1]) / k_ice
    y_start = np.concatenate((theta_start, [s_start, s_start]))
    sol = solve_ivp(rates, (t_start, duration), y_start, method="Radau",
                    rtol=1e-8, atol=1e-11)
    assert sol.success
    y = sol.y[:, -1]
    theta = np.append(y[:cells], 0.0)
    s = y[cells]
    stored = c_ice / L * s * simpson(theta, x=xi)
    return s, theta[0], y[cells + 1], stored


def budget_ice(flux):
    """Ice thickness if all the removed heat is latent heat."""
    return flux * duration / (rho_ice * L)


def corrected_ice(flux0, H):
    """Thickness with cold storage and a surface flux of slope H."""
    a = (H + c_ice * flux0 / L) / (2 * k_ice)
    return (-1 + np.sqrt(1 + 4 * a * budget_ice(flux0))) / (2 * a)


def liquid_mm(s):
    return 1e3 * s * rho_ice / rho_water


# Black emission at 0 C from the Planck law, total and in the 8-13 um window
def planck_exitance(wavelength):
    x = const.h * const.c / (wavelength * const.k * T0)
    return 2 * np.pi * const.h * const.c**2 / wavelength**5 / np.expm1(x)


def fraction_below(wavelength):
    """Series for the share of black emission at shorter wavelengths."""
    x = const.h * const.c / (wavelength * const.k * T0)
    n = np.arange(1, 60)
    terms = np.exp(-n * x) * (x**3 / n + 3 * x**2 / n**2
                              + 6 * x / n**3 + 6 / n**4)
    return 15 / np.pi**4 * terms.sum()


def band_um(low, high):
    return quad(lambda u: planck_exitance(u * 1e-6) * 1e-6, low, high,
                epsabs=1e-9, epsrel=1e-9, limit=200)[0]


edges = [2, 8, 13, 30, 100, 1000, 10000]
emission = sum(band_um(a, b) for a, b in zip(edges[:-1], edges[1:]))
window = band_um(8, 13)
assert abs(emission / (sigma * T0**4) - 1) < 1e-4
window_series = sigma * T0**4 * (fraction_below(13e-6) - fraction_below(8e-6))
assert abs(window / window_series - 1) < 1e-6

# Surface flux laws
T_sky = (T0**4 - q_net / (emissivity * sigma))**0.25


def steady(T):
    return q_net


def radiative(T):
    return emissivity * sigma * (T**4 - T_sky**4)


e_air_saturated = e_triple * np.exp(L_vap / R_vapour * (1 / T0 - 1 / T_air))
gamma = cp_air * const.atm / (0.622 * L_sub)


def sublimation_flux(T, humidity):
    e_ice = e_triple * np.exp(L_sub / R_vapour * (1 / T0 - 1 / T))
    return h_air / gamma * (e_ice - humidity * e_air_saturated)


def air_cooling(T, humidity):
    return sublimation_flux(T, humidity) - h_air * (T_air - T)


def humid(T):
    return radiative(T) + air_cooling(T, 0.80)


def dry(T):
    return radiative(T) + air_cooling(T, 0.30)


# Moving-front solutions against the derived formulas
results = {}
for name, law in [("steady", steady), ("radiative", radiative),
                  ("humid", humid), ("dry", dry)]:
    s, cooling, removed, stored = freeze(law)
    results[name] = (s, cooling, stored)
    flux0 = law(T0)
    H = (law(T0 + 0.01) - law(T0 - 0.01)) / 0.02
    bound = budget_ice(flux0)
    deficit = bound - s
    predicted_deficit = bound - corrected_ice(flux0, H)
    assert 0 < deficit < 0.06 * bound
    # neglected terms are of second order in the small corrections
    assert abs(deficit / predicted_deficit - 1) < 0.03, name
    # global energy conservation, not imposed by the solver
    assert abs(removed - s - stored) < 1e-5 * removed, name

s_steady, cooling_steady, stored_steady = results["steady"]
frozen_mass = q_net * duration / L
frozen_mm = 1e3 * frozen_mass / rho_water
assert abs(liquid_mm(s_steady) / frozen_mm - 1) < 1e-3
assert abs(liquid_mm(s_steady) - 6.5) < 0.05
assert abs(cooling_steady / (q_net * s_steady / k_ice) - 1) < 2e-3

# Heat leak through the base of the tray
base_leak = foam_k * ground_excess / foam_thickness
s_leak = freeze(steady, base_flux=base_leak)[0]
assert abs(s_leak / budget_ice(q_net - base_leak) - 1) < 1e-3

# Humidity at which the air neither helps nor hinders freezing
neutral = brentq(lambda r: air_cooling(T0, r), 0.0, 1.0)
neutral_formula = (e_triple - gamma * (T_air - T0)) / e_air_saturated
assert abs(neutral - neutral_formula) < 1e-9
sublimed_mm = 1e3 * sublimation_flux(T0, 0.30) * duration / L_sub / rho_water
assert liquid_mm(results["humid"][0]) < liquid_mm(results["radiative"][0])
assert liquid_mm(results["dry"][0]) - sublimed_mm > frozen_mm

# Water that starts warm, and the whole tray
warm_heat = rho_water * tray_depth * c_water * start_excess
warm_mm = 1e3 * (q_net * duration - warm_heat) / (L * rho_water)
tray_heat = rho_water * tray_depth * L


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("net radiative loss", q_net, "W/m2", 0)
show("duration", duration, "s", 0)
show("latent heat of freezing", L / 1e3, "kJ/kg", 0)
show("density of water", rho_water, "kg/m3", 0)
show("density of ice", rho_ice, "kg/m3", 0)
show("conductivity of ice", k_ice, "W/(m K)", 1)
show("specific heat of ice", c_ice, "J/(kg K)", 0)
show("specific heat of water", c_water, "J/(kg K)", 0)
show("heat removed", q_net * duration / 1e6, "MJ/m2", 3)
show("frozen mass, budget", frozen_mass, "kg/m2", 3)
show("frozen liquid depth, budget", frozen_mm, "mm", 3)
show("ice thickness, budget", 1e3 * budget_ice(q_net), "mm", 3)
show("frozen liquid depth, moving front", liquid_mm(s_steady), "mm", 3)
show("surface below 0 C at the end", cooling_steady, "K", 3)
show("budget share spent cooling the ice",
     100 * stored_steady / budget_ice(q_net), "%", 3)
show("tray depth", 1e3 * tray_depth, "mm", 0)
show("time to freeze tray at this loss", tray_heat / q_net / 3600, "h", 1)
show("loss needed to freeze tray in 10 h", tray_heat / duration, "W/m2", 1)
show("black emission at 0 C", emission, "W/m2", 1)
show("black emission at 0 C in 8-13 um", window, "W/m2", 1)
show("emissivity of surface", emissivity, "(no unit)", 2)
show("effective sky temperature", T_sky, "K", 1)
show("frozen depth, fixed sky", liquid_mm(results["radiative"][0]), "mm", 3)
show("air transfer coefficient", h_air, "W/(m2 K)", 0)
show("air temperature", T_air - T0, "C", 0)
show("saturation pressure in that air", e_air_saturated, "Pa", 0)
show("vapour pressure of ice at 0 C", e_triple, "Pa", 0)
show("psychrometric constant gamma", gamma, "Pa/K", 1)
show("convective heating at 0 C", h_air * (T_air - T0), "W/m2", 1)
show("sublimation cooling, 80 % humidity",
     sublimation_flux(T0, 0.80), "W/m2", 1)
show("sublimation cooling, 30 % humidity",
     sublimation_flux(T0, 0.30), "W/m2", 1)
show("neutral relative humidity", 100 * neutral, "%", 0)
show("frozen depth, 80 % humidity", liquid_mm(results["humid"][0]), "mm")
show("frozen depth, 30 % humidity", liquid_mm(results["dry"][0]), "mm")
show("sublimed depth, 30 % humidity", sublimed_mm, "mm")
show("foam thickness", 1e3 * foam_thickness, "mm", 0)
show("foam conductivity", foam_k, "W/(m K)", 3)
show("ground temperature", ground_excess, "C", 0)
show("heat leak through foam", base_leak, "W/m2", 1)
show("frozen depth with foam leak", liquid_mm(s_leak), "mm")
show("initial temperature, warm start", start_excess, "C", 0)
show("heat to bring tray to 0 C", warm_heat / 1e6, "MJ/m2", 3)
show("frozen depth after warm start", warm_mm, "mm")
print("every check passed")
```

Running it gives:

```
net radiative loss: 60 W/m2
duration: 36000 s
latent heat of freezing: 334 kJ/kg
density of water: 1000 kg/m3
density of ice: 917 kg/m3
conductivity of ice: 2.2 W/(m K)
specific heat of ice: 2100 J/(kg K)
specific heat of water: 4200 J/(kg K)
heat removed: 2.160 MJ/m2
frozen mass, budget: 6.467 kg/m2
frozen liquid depth, budget: 6.467 mm
ice thickness, budget: 7.052 mm
frozen liquid depth, moving front: 6.463 mm
surface below 0 C at the end: 0.192 K
budget share spent cooling the ice: 0.060 %
tray depth: 10 mm
time to freeze tray at this loss: 15.5 h
loss needed to freeze tray in 10 h: 92.8 W/m2
black emission at 0 C: 315.7 W/m2
black emission at 0 C in 8-13 um: 93.2 W/m2
emissivity of surface: 0.96 (no unit)
effective sky temperature: 258.5 K
frozen depth, fixed sky: 6.418 mm
air transfer coefficient: 5 W/(m2 K)
air temperature: 2 C
saturation pressure in that air: 707 Pa
vapour pressure of ice at 0 C: 612 Pa
psychrometric constant gamma: 57.8 Pa/K
convective heating at 0 C: 10.0 W/m2
sublimation cooling, 80 % humidity: 4.0 W/m2
sublimation cooling, 30 % humidity: 34.6 W/m2
neutral relative humidity: 70 %
frozen depth, 80 % humidity: 5.71 mm
frozen depth, 30 % humidity: 8.84 mm
sublimed depth, 30 % humidity: 0.44 mm
foam thickness: 50 mm
foam conductivity: 0.035 W/(m K)
ground temperature: 5 C
heat leak through foam: 3.5 W/m2
frozen depth with foam leak: 6.09 mm
initial temperature, warm start: 5 C
heat to bring tray to 0 C: 0.210 MJ/m2
frozen depth after warm start: 5.84 mm
every check passed
```
